**Star product against transfer product for oblique phonons in GaAs/AlAs**

The program joins scattering matrices $(r,t',t,r')$ of elastic layers at angular frequency $\omega$ and in-plane wave number $k_x$, and obtains the transmitted power fraction $T$ of thick superlattices. It asserts agreement with multiprecision matrix exponentials for six angles at 100 periods, for 1024 periods at 36°, and for one disordered stack of 150 periods. It also asserts power balance, the rate at which the transfer product loses digits, its overflow length, and its accuracy at 10°, where nothing grows. At 36° the transfer error passes 1% at 27 periods in this run (the exact count depends on rounding) and overflow follows at 536, while the star product keeps a relative amplitude error of $6.5\times10^{-13}$ at 1024 periods. A bound wave in a GaAs slab between AlAs walls is shown to make the star product's inverse singular. For random layer thicknesses, the decay of the mean of $\ln T$ is compared with twice the second Lyapunov exponent from independent QR runs, and the two agree within the asserted five combined standard errors. The remaining lines size neglected effects; the printed piezoelectric stiffening is a material scale that does not act on the in-plane motion treated here.

## Verification by program

```python
# Result under test: the Redheffer star product of layer scattering matrices
# gives the oblique transmission of elastic waves through thick superlattices
# without growing exponentials; transfer products lose digits as
# eps*exp((g1-g2)*N), where g1 >= g2 are the growth exponents per period.
# Symbols: omega angular frequency (rad/ps), kx in-plane wave number (1/nm),
# q normal wave number (1/nm), state = (ux, uz, sigma_xz, sigma_zz).
# A scattering matrix is (r, tp, t, rp): left reflection, right-to-left
# transmission, left-to-right transmission, right reflection.
# Units nm, ps, g/cm^3, GPa are mutually consistent.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

# rough material values: C11, C12, C44 (GPa), density (g/cm^3)
GAAS = (119.0, 54.0, 59.0, 5.32)
ALAS = (120.0, 57.0, 59.0, 3.76)
MONOLAYER = 0.283          # nm, rough
PLANES = 18                # monolayers in each layer
FREQ = 0.3                 # THz
OMEGA = 2 * np.pi * FREQ
D = PLANES * MONOLAYER
MIRROR = np.array([1, -1, -1, 1])


def shear_speed(theta):
    """Quasi-transverse phase speed in GaAs at angle theta from [001]."""
    c11, c12, c44, rho = GAAS
    split = np.hypot((c11 - c44) * np.cos(2 * theta),
                     (c12 + c44) * np.sin(2 * theta))
    return np.sqrt((c11 + c44 - split) / (2 * rho))


def kx_at(degrees, omega=OMEGA):
    theta = np.radians(degrees)
    return omega * np.sin(theta) / shear_speed(theta)


def modes(mat, omega, kx):
    """Forward q values, forward states, backward states (as columns)."""
    c11, c12, c44, rho = mat
    m = c12 + c44
    a = c11 * kx**2 - rho * omega**2
    b = c44 * kx**2 - rho * omega**2
    lin = c11 * a + c44 * b - (m * kx)**2
    root = np.sqrt(complex(lin**2 - 4 * c11 * c44 * a * b))
    qs, cols = [], []
    for sign in (1, -1):
        x = (-lin + sign * root) / (2 * c11 * c44)
        q = np.sqrt(complex(x))
        choices = [(m * kx * q, -(a + c44 * x)), (b + c11 * x, -m * kx * q)]
        ux, uz = max(choices, key=lambda v: abs(v[0]) + abs(v[1]))
        col = np.array([ux, uz, 1j * c44 * (q * ux + kx * uz),
                        1j * (c12 * kx * ux + c11 * q * uz)])
        flux = np.vdot(col[:2], col[2:]).imag
        travelling = abs(q.imag) < 1e-12 * abs(q)
        if (flux < 0) if travelling else (q.imag < 0):
            q, col = -q, col * MIRROR
        size = abs(flux) if travelling else (
            np.linalg.norm(col[:2]) * np.linalg.norm(col[2:]))
        qs.append(q)
        cols.append(col / np.sqrt(size))
    forward = np.array(cols).T
    return np.array(qs), forward, MIRROR[:, None] * forward


def interface(left, right, omega, kx):
    _, fa, ga = modes(left, omega, kx)
    _, fb, gb = modes(right, omega, kx)
    s = np.linalg.solve(np.hstack([-ga, fb]), np.hstack([fa, -gb]))
    return s[:2, :2], s[:2, 2:], s[2:, :2], s[2:, 2:]


def layer(mat, d, omega, kx):
    phase = np.diag(np.exp(1j * modes(mat, omega, kx)[0] * d))
    zero = np.zeros((2, 2), complex)
    return zero, phase, phase, zero


def star(s1, s2):
    r1, tp1, t1, rp1 = s1
    r2, tp2, t2, rp2 = s2
    rhs = np.concatenate([t1, rp1 @ tp2], axis=-1)
    mid = np.linalg.solve(np.eye(2) - rp1 @ r2, rhs)
    from_left, from_right = mid[..., :2], mid[..., 2:]
    return (r1 + tp1 @ r2 @ from_left, tp1 @ (tp2 + r2 @ from_right),
            t2 @ from_left, rp2 + t2 @ from_right)


def cell(d_alas, d_gaas, omega, kx):
    s = star(interface(GAAS, ALAS, omega, kx), layer(ALAS, d_alas, omega, kx))
    s = star(s, interface(ALAS, GAAS, omega, kx))
    return star(s, layer(GAAS, d_gaas, omega, kx))


def repeat(s, n):
    """n copies in series by binary doubling."""
    result = None
    while n:
        if n & 1:
            result = s if result is None else star(result, s)
        n >>= 1
        if n:
            s = star(s, s)
    return result


def state_matrix(mat, omega, kx):
    """d(state)/dz = A state, straight from Hooke's and Newton's laws."""
    c11, c12, c44, rho = mat
    w = rho * omega**2
    return np.array([
        [0, -1j * kx, 1 / c44, 0],
        [-1j * kx * c12 / c11, 0, 0, 1 / c11],
        [kx**2 * (c11 - c12**2 / c11) - w, 0, 0, -1j * kx * c12 / c11],
        [0, -w, -1j * kx, 0]], complex)


def reference_t(cells, repeats, kx, digits):
    """Transmitted amplitudes from multiprecision matrix exponentials."""
    with mp.workdps(digits):
        known, total = {}, mp.eye(4)
        for d_alas, d_gaas in cells:
            for key in ((ALAS, d_alas), (GAAS, d_gaas)):
                if key not in known:
                    gen = mp.matrix(state_matrix(key[0], OMEGA, kx).tolist())
                    known[key] = mp.expm(gen * mp.mpf(float(key[1])))
                total = known[key] * total
        total = total**repeats
        _, f, g = modes(GAAS, OMEGA, kx)
        wf = total * mp.matrix(f.tolist())
        wg = total * mp.matrix(g.tolist())
        lhs, rhs = mp.matrix(4, 4), mp.matrix(4, 1)
        for i in range(4):
            rhs[i] = -wf[i, 0]
            for j in range(2):
                lhs[i, j] = wg[i, j]
                lhs[i, j + 2] = -mp.mpmathify(complex(f[i, j]))
        sol = mp.lu_solve(lhs, rhs)
        return np.array([complex(sol[2]), complex(sol[3])])


def backward_transfer(kx):
    """Amplitudes at the left of one period from those at its right."""
    def back(mat):
        q, f, g = modes(mat, OMEGA, kx)
        basis = np.hstack([f, g])
        grow = np.concatenate([np.exp(-1j * q * D), np.exp(1j * q * D)])
        return basis @ np.diag(grow) @ np.linalg.inv(basis)
    _, f, g = modes(GAAS, OMEGA, kx)
    basis = np.hstack([f, g])
    return np.linalg.inv(basis) @ back(ALAS) @ back(GAAS) @ basis


def transfer_t(q_total):
    """Element 00 of the inverse of the upper left 2x2 block."""
    a, b, c, d = q_total[:2, :2].ravel()
    return d / (a * d - b * c)


def growth(q_cell):
    return np.sort(np.log(np.abs(np.linalg.eigvals(q_cell))))[::-1][:2]


ANGLE = 36.0
KX = kx_at(ANGLE)
q_g = modes(GAAS, OMEGA, KX)[0]
q_a = modes(ALAS, OMEGA, KX)[0]
limit = np.sqrt(GAAS[3] / GAAS[0])
critical = brentq(lambda x: kx_at(x) / OMEGA - limit, 10, 45)
print(f"frequency {FREQ} THz, incidence {ANGLE:.0f} deg, kx {KX:.4f} 1/nm")
for name, mat in (("GaAs", GAAS), ("AlAs", ALAS)):
    print(f"{name} C11 C12 C44 {mat[0]:.0f} {mat[1]:.0f} {mat[2]:.0f} GPa,"
          f" density {mat[3]} g/cm3")
print(f"layer {PLANES} x {MONOLAYER} = {D:.3f} nm, period {2*D:.3f} nm")
print(f"critical angle of longitudinal wave in GaAs {critical:.2f} deg")
for name, q in (("GaAs", q_g), ("AlAs", q_a)):
    print(f"{name} q transverse {q[0].real:.4f}, longitudinal"
          f" {q[1].real:.4f}{q[1].imag:+.4f}i 1/nm")

# angle scan, each amplitude checked against the multiprecision road
print("100 periods: angle deg | T to transv. | T to longit. | R total")
for deg in (10, 20, 30, 36, 40, 45):
    kx = kx_at(deg)
    q, f, _ = modes(GAAS, OMEGA, kx)
    expected = OMEGA * np.cos(np.radians(deg)) / shear_speed(np.radians(deg))
    assert abs(q[0] - expected) < 1e-10
    for mat in (GAAS, ALAS):
        qm, fm, _ = modes(mat, OMEGA, kx)
        assert np.allclose(state_matrix(mat, OMEGA, kx) @ fm,
                           fm * (1j * qm), atol=1e-10)
    s = repeat(cell(D, D, OMEGA, kx), 100)
    ref = reference_t([(D, D)], 100, kx, 250)
    assert abs(s[2][0, 0] / ref[0] - 1) < 1e-8
    assert np.allclose(s[2][:, 0], ref, rtol=1e-7, atol=1e-12)
    open_ch = np.abs(q.imag) < 1e-12 * np.abs(q)
    trans = np.abs(s[2][:, 0])**2 * open_ch
    refl = np.sum(np.abs(s[0][:, 0])**2 * open_ch)
    assert abs(trans.sum() + refl - 1) < 1e-9
    print(f"  {deg:3d} | {trans[0]:.4e} | {trans[1]:.4e} | {refl:.6f}")
q40 = modes(ALAS, OMEGA, kx_at(40))[0]
q45 = modes(ALAS, OMEGA, kx_at(45))[0]
print("AlAs forward q at 40 deg:", np.round(q40, 4), "1/nm")
print("AlAs forward q at 45 deg:", np.round(q45, 4), "1/nm")

# very thick stack and conditioning of the star product
unit = cell(D, D, OMEGA, KX)
thick = repeat(unit, 1024)
ref = reference_t([(D, D)], 1024, KX, 700)
thick_error = abs(thick[2][0, 0] / ref[0] - 1)
assert thick_error < 1e-8
worst, s = 0.0, unit
for _ in range(10):
    worst = max(worst, np.linalg.cond(np.eye(2) - s[3] @ s[0]))
    s = star(s, s)
assert worst < 1e3
print(f"1024 periods ({1024*2*D/1000:.2f} um): T {abs(thick[2][0,0])**2:.6f},"
      f" relative amplitude error {thick_error:.1e}")
print(f"largest condition number in ten doublings {worst:.2f}")

# transfer product: loss of digits and overflow
q_cell = backward_transfer(KX)
g1, g2 = growth(q_cell)
plain = (q_g[1].imag + q_a[1].imag) * D
assert abs(g2) < 1e-9 and abs(plain / g1 - 1) < 0.25
print(f"growth exponents per period {g1:.4f} and {abs(g2):.1e};"
      f" sum of kappa*d {plain:.4f}")
errors, table = [], []
with np.errstate(all="ignore"):
    product, s, n = q_cell.copy(), unit, 1
    while np.all(np.isfinite(product)) and n < 5000:
        if n <= 100:
            good, bad = s[2][0, 0], transfer_t(product)
            errors.append(abs(bad / good - 1))
            if n in (10, 20, 30, 40, 100):
                table.append((n, abs(good)**2, abs(bad)**2))
            if n < 100:
                s = star(s, unit)
        product = product @ q_cell
        n += 1
overflow_n = n
assert abs(s[2][0, 0] - repeat(unit, 100)[2][0, 0]) < 1e-10
errors = np.array(errors)
counts = np.arange(1, len(errors) + 1)
first_bad = int(counts[errors > 0.01][0])
window = (counts < first_bad) & (errors > 1e-12)
slope = np.polyfit(counts[window], np.log10(errors[window]), 1)[0]
assert abs(slope / (g1 / np.log(10)) - 1) < 0.12
predicted = np.log(np.finfo(float).max) / g1
assert abs(overflow_n / predicted - 1) < 0.02
print("periods | T star product | T transfer product")
for n, good, bad in table:
    print(f"  {n:3d} | {good:.6f} | {bad:.6e}")
print(f"digits lost per period: measured {slope:.3f},"
      f" from growth {g1/np.log(10):.3f}")
print(f"transfer error above 1% from N = {first_bad};"
      f" ln(1/eps)/growth = {-np.log(np.finfo(float).eps)/g1:.1f}")
print(f"transfer overflow at N = {overflow_n}, predicted {predicted:.1f}")

# control: no evanescent growth, so the transfer product stays accurate
kx10 = kx_at(10)
control = backward_transfer(kx10)
assert growth(control)[0] < 1e-9
good = repeat(cell(D, D, OMEGA, kx10), 1024)[2][0, 0]
control_error = abs(transfer_t(np.linalg.matrix_power(control, 1024))
                    / good - 1)
assert control_error < 1e-8
print(f"control at 10 deg, 1024 periods: transfer error {control_error:.1e}")

# a bound wave makes the inverse in the star product singular
kx45 = kx_at(45)
r_right = interface(GAAS, ALAS, OMEGA, kx45)[0]
r_left = interface(ALAS, GAAS, OMEGA, kx45)[3]


def smallest(d):
    phase = layer(GAAS, d, OMEGA, kx45)[1]
    loop = np.eye(2) - r_left @ phase @ r_right @ phase
    return np.linalg.svd(loop, compute_uv=False)[-1]


grid = np.linspace(1, 13, 601)
start = grid[np.argmin([smallest(d) for d in grid])]
bound = minimize_scalar(smallest, bounds=(start - 0.02, start + 0.02),
                        method="bounded", options={"xatol": 1e-11})
assert bound.fun < 1e-5
print(f"bound wave at 45 deg: GaAs slab {bound.x:.4f} nm in AlAs,"
      f" smallest singular value {bound.fun:.1e}")

# thickness disorder: each layer off by -1, 0 or +1 monolayer
rng = np.random.default_rng(7)
sizes = [((PLANES + i) * MONOLAYER, (PLANES + j) * MONOLAYER)
         for i in (-1, 0, 1) for j in (-1, 0, 1)]
cells = [cell(b, a, OMEGA, KX) for b, a in sizes]
bank = tuple(np.array([c[k] for c in cells]) for k in range(4))
pick = rng.integers(9, size=150)
s = cells[pick[0]]
for p in pick[1:]:
    s = star(s, cells[p])
ref = reference_t([sizes[p] for p in pick], 1, KX, 200)
assert abs(s[2][0, 0] / ref[0] - 1) < 1e-8

CHAINS, SHORT, LONG = 300, 400, 1600
log_t, s = {}, None
for n in range(1, LONG + 1):
    pick = rng.integers(9, size=CHAINS)
    new = tuple(part[pick] for part in bank)
    s = new if s is None else star(s, new)
    if n in (100, SHORT, LONG):
        log_t[n] = 2 * np.log(np.abs(s[2][:, 0, 0]))
decay = -(log_t[LONG] - log_t[SHORT]) / (LONG - SHORT)

gen_a, gen_g = (state_matrix(m, OMEGA, KX) for m in (ALAS, GAAS))
steps = np.array([expm(gen_g * a) @ expm(gen_a * b) for b, a in sizes])
frame = rng.normal(size=(CHAINS, 4, 2)) + 1j * rng.normal(size=(CHAINS, 4, 2))
second, marks = np.zeros(CHAINS), {}
for n in range(1, LONG + 1):
    frame = steps[rng.integers(9, size=CHAINS)] @ frame
    if n % 4 == 0:
        frame, upper = np.linalg.qr(frame)
        second += np.log(np.abs(upper[:, 1, 1]))
    if n in (SHORT, LONG):
        marks[n] = second.copy()
lyap = 2 * (marks[LONG] - marks[SHORT]) / (LONG - SHORT)
se_t, se_l = (x.std(ddof=1) / np.sqrt(CHAINS) for x in (decay, lyap))
assert abs(decay.mean() - lyap.mean()) < 5 * np.hypot(se_t, se_l)
assert decay.mean() > 5 * se_t
print(f"disorder, {CHAINS} stacks: exp(mean ln T) at 100 periods"
      f" {np.exp(log_t[100].mean()):.4f}, at {LONG}"
      f" {np.exp(log_t[LONG].mean()):.3e}")
print(f"decay of mean ln T per period {decay.mean():.3e} +- {se_t:.1e}")
print(f"twice second Lyapunov exponent {lyap.mean():.3e} +- {se_l:.1e}")
print(f"decay length of typical T {2*D/decay.mean()/1000:.2f} um")

# fringes of the finite stack and group delay at fixed kx
band = []
for f in np.linspace(0.98, 1.02, 161) * FREQ:
    w = 2 * np.pi * f
    band.append(abs(repeat(cell(D, D, w, kx_at(ANGLE, w)), 100)[2][0, 0])**2)
print(f"100 periods, frequency within 2%: T min {min(band):.4f},"
      f" mean {np.mean(band):.4f}, max {max(band):.4f}")


def amplitude(omega):
    return repeat(cell(D, D, omega, KX), 100)[2][0, 0]


h = 1e-5
delay = np.angle(amplitude(OMEGA + h) / amplitude(OMEGA - h)) / (2 * h)
lifetime = 1e5
loss = -2 * np.log(abs(amplitude(OMEGA + 0.5j / lifetime) / amplitude(OMEGA)))
assert abs(loss * lifetime / delay - 1) < 0.01
print(f"group delay of 100 periods {delay:.1f} ps; lifetime for 10% loss"
      f" {delay/-np.log(0.9)/1000:.2f} ns")

# sizes of neglected effects
k_in = OMEGA / shear_speed(np.radians(ANGLE))
chain = 1 - np.sinc(k_in * MONOLAYER / (2 * np.pi))
EDGE = 2.4                 # THz, rough transverse zone-edge frequency of GaAs
k_edge = np.pi / MONOLAYER
linear_edge = np.sqrt(GAAS[2] / GAAS[3]) * k_edge / (2 * np.pi)
flat = (1 - EDGE / linear_edge) * (k_in / k_edge)**2
print(f"dispersion: frequency lowered by {100*chain:.2f}% (chain),"
      f" {100*flat:.2f}% (rough edge {EDGE} THz)")
print(f"phase drift over 100 periods if both materials have the larger GaAs shift"
      f" {max(chain, flat)*OMEGA*delay:.2f} rad")
E14, EPS_R = 0.16, 12.9    # C/m^2 and relative permittivity, rough
piezo = E14**2 / (sc.epsilon_0 * EPS_R * GAAS[2] * 1e9)
print(f"piezoelectric stiffening of C44 {100*piezo:.2f}%"
      f" (e14 {E14} C/m2, eps_r {EPS_R})")
rough = 0.5 * MONOLAYER
diffuse = 1 - np.exp(-(2 * q_g[0].real * rough)**2)
print(f"roughness {rough:.3f} nm: diffuse share of transverse wave reflected in GaAs"
      f" {100*diffuse:.1f}%")
peak = brentq(lambda x: 3 * (1 - np.exp(-x)) - x, 1, 5)
print(f"thermal energy spectrum peaks at {FREQ} THz for"
      f" {sc.h*FREQ*1e12/(peak*sc.k):.2f} K")
print("tests ok")
```

It prints:

```
frequency 0.3 THz, incidence 36 deg, kx 0.4353 1/nm
GaAs C11 C12 C44 119 54 59 GPa, density 5.32 g/cm3
AlAs C11 C12 C44 120 57 59 GPa, density 3.76 g/cm3
layer 18 x 0.283 = 5.094 nm, period 10.188 nm
critical angle of longitudinal wave in GaAs 33.27 deg
GaAs q transverse 0.5991, longitudinal 0.0000+0.1057i 1/nm
AlAs q transverse 0.4815, longitudinal 0.0000+0.1116i 1/nm
100 periods: angle deg | T to transv. | T to longit. | R total
   10 | 9.8264e-01 | 3.3651e-03 | 0.013994
   20 | 9.8083e-01 | 5.0641e-03 | 0.014101
   30 | 1.1806e-30 | 1.5695e-32 | 1.000000
   36 | 9.9971e-01 | 0.0000e+00 | 0.000286
   40 | 9.9610e-01 | 0.0000e+00 | 0.003900
   45 | 1.7959e-01 | 0.0000e+00 | 0.820407
AlAs forward q at 40 deg: [ 0.4289+0.j -0.0798-0.j] 1/nm
AlAs forward q at 45 deg: [ 0.3045+0.1214j -0.3045+0.1214j] 1/nm
1024 periods (10.43 um): T 0.986603, relative amplitude error 6.5e-13
largest condition number in ten doublings 1.07
growth exponents per period 1.3244 and 6.7e-16; sum of kappa*d 1.1069
periods | T star product | T transfer product
   10 | 0.999993 | 9.999933e-01
   20 | 0.997597 | 9.975934e-01
   30 | 0.991023 | 8.836194e+00
   40 | 0.983268 | 1.767281e-12
  100 | 0.999714 | 6.411418e-79
digits lost per period: measured 0.558, from growth 0.575
transfer error above 1% from N = 27; ln(1/eps)/growth = 27.2
transfer overflow at N = 536, predicted 535.9
control at 10 deg, 1024 periods: transfer error 1.7e-13
bound wave at 45 deg: GaAs slab 5.1830 nm in AlAs, smallest singular value 7.8e-09
disorder, 300 stacks: exp(mean ln T) at 100 periods 0.9249, at 1600 3.632e-01
decay of mean ln T per period 6.326e-04 +- 3.5e-05
twice second Lyapunov exponent 4.636e-04 +- 1.1e-04
decay length of typical T 16.11 um
100 periods, frequency within 2%: T min 0.9648, mean 0.9877, max 1.0000
group delay of 100 periods 422.7 ps; lifetime for 10% loss 4.01 ns
dispersion: frequency lowered by 0.18% (chain), 0.26% (rough edge 2.4 THz)
phase drift over 100 periods if both materials have the larger GaAs shift 2.10 rad
piezoelectric stiffening of C44 0.38% (e14 0.16 C/m2, eps_r 12.9)
roughness 0.141 nm: diffuse share of transverse wave reflected in GaAs 2.8%
thermal energy spectrum peaks at 0.3 THz for 5.10 K
tests ok
```
